# A Positive LDA Eigenvalue of O⁻ Does Not Mean Negative Affinity: verification in Python

```python
# Result under test: in LDA the oxygen anion has a positive highest occupied
# eigenvalue in a compact basis, yet a positive affinity A = E(O) - E(O-).
# With diffuse functions part of the electron leaves and A rises to a limit.
# Symbols: f = extra charge in the minority-spin 2p shell (0: O, 1: O-),
# eps(f) = eigenvalue of that shell, f_star = root of eps(f) = 0,
# A_star = E(0) - E(f_star). Internal units are hartree and bohr.
# The radial model is spherical; spin index 0 = majority, 1 = minority.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma
from pyscf import dft, gto
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
NM = physical_constants['Bohr radius'][0] * 1e9
Z_NUC = 8.0
XC = 'lda,vwn'

# Logarithmic radial grid; the diagonal factor corrects the trapezoidal
# error caused by the kink of the Coulomb kernel 1/max(r, r').
step = 0.05
r = np.exp(np.arange(np.log(1e-5), np.log(3e4), step))
radial_weight = step * r**3
volume_weight = 4 * np.pi * radial_weight
coulomb = 1 / np.maximum.outer(r, r)
coulomb[np.diag_indices(len(r))] *= 1 - step / 12


def field(n):
    """Hartree plus xc energy and the potential for each spin."""
    total = n.sum(axis=0)
    v_hartree = coulomb @ (volume_weight * total)
    exc, vxc = libxc.eval_xc(XC, n, spin=1, deriv=1)[:2]
    v = np.asarray(vxc[0])
    if v.shape[0] != 2:
        v = v.T
    energy = (volume_weight * total) @ (0.5 * v_hartree + exc)
    return energy, v_hartree + v


def shell_basis(l, exponents):
    """Orthonormal radial functions and their one-electron Hamiltonian."""
    a = np.asarray(exponents)
    p = a[:, None] + a
    prod = np.outer(a, a)
    norm = np.sqrt(2 * (2 * a)**(l + 1.5) / gamma(l + 1.5))
    overlap = (2 * np.sqrt(prod) / p)**(l + 1.5)
    kinetic = (2 * l + 3) * prod / p * overlap
    nuclear = -Z_NUC * np.outer(norm, norm) * gamma(l + 1) / (2 * p**(l + 1))
    values = norm * r[:, None]**l * np.exp(-a * r[:, None]**2)
    s, u = eigh(overlap)
    x = u / np.sqrt(s)
    return values @ x, x.T @ (kinetic + nuclear) @ x


s_exponents = 0.08 * 2.3**np.arange(16)


def p_exponents(n_diffuse):
    tight = 0.06 * 2.4**np.arange(10)
    return np.concatenate([0.06 / 3.0**np.arange(n_diffuse, 0, -1), tight])


s_shell = shell_basis(0, s_exponents)


def make_basis(n_diffuse):
    return [s_shell, shell_basis(1, p_exponents(n_diffuse))]


def channels(f):
    """(spin, l, number of radial orbitals, electrons in each)."""
    return [(0, 0, 2, 1.0), (1, 0, 2, 1.0), (0, 1, 1, 3.0), (1, 1, 1, 1.0 + f)]


def fock(shell, v):
    values, h = shell
    return h + values.T @ ((radial_weight * v)[:, None] * values)


# Neutral-atom potential: supplies starting orbitals for every later run.
compact = make_basis(0)
guess = 8 * 2.0**3 / np.pi * np.exp(-4 * r)
density = np.array([5 / 8 * guess, 3 / 8 * guess])
for _ in range(80):
    v_ref = field(density)[1]
    new = np.zeros_like(density)
    for spin, l, k, occ in channels(0.0):
        c = eigh(fock(compact[l], v_ref[spin]))[1][:, :k]
        new[spin] += occ / (4 * np.pi) * ((compact[l][0] @ c)**2).sum(axis=1)
    density = 0.7 * density + 0.3 * new
v_ref = field(density)[1]


def solve(basis, f, tilt=0.0):
    """Minimize the energy over all orbitals at fixed occupations.
    tilt mixes the lowest empty p orbital into the starting minority 2p.
    Returns energy, minority 2p eigenvalue, electrons within 1 nm."""
    prepared, start = [], []
    for spin, l, k, occ in channels(f):
        e, c = eigh(fock(basis[l], v_ref[spin]))
        scale = np.sqrt(2 * occ * (e[k:, None] - e[:k]))
        prepared.append((spin, k, occ, basis[l][0] @ c,
                         c.T @ basis[l][1] @ c, scale))
        start.append(np.zeros(scale.size))
    start[-1][0] = tilt * prepared[-1][5][0, 0]
    last = {}

    def objective(y):
        n = np.zeros((2, len(r)))
        energy, pos, work = 0.0, 0, []
        for spin, k, occ, values, h, scale in prepared:
            z = y[pos:pos + scale.size].reshape(scale.shape) / scale
            pos += scale.size
            x = np.vstack([np.eye(k), z])
            m_inv = np.linalg.inv(x.T @ x)
            hx, orb = h @ x, values @ x
            energy += occ * np.sum((x @ m_inv) * hx)
            n[spin] += occ / (4 * np.pi) * ((orb @ m_inv) * orb).sum(axis=1)
            work.append((x, m_inv, hx, orb))
        n = np.maximum(n, 0.0)
        e_int, v = field(n)
        grad = []
        for (spin, k, occ, values, h, scale), (x, m_inv, hx, orb) in zip(
                prepared, work):
            fx = hx + values.T @ ((radial_weight * v[spin])[:, None] * orb)
            xfx = x.T @ fx
            g = 2 * occ * (fx @ m_inv - x @ m_inv @ xfx @ m_inv)
            grad.append((g[k:] / scale).ravel())
        last['eps'] = (xfx @ m_inv)[0, 0]
        inside = r < 1.0 / NM
        last['held'] = (volume_weight * n.sum(axis=0))[inside].sum()
        return energy + e_int, np.concatenate(grad)

    result = minimize(objective, np.concatenate(start), jac=True,
                      method='BFGS', options={'gtol': 1e-5, 'maxiter': 600})
    energy, gradient = objective(result.x)
    assert np.abs(gradient).max() < 1e-4
    return energy, last['eps'], last['held']


def molecular_code(basis, charge):
    """Three-dimensional calculation: spherical, then one determinant."""
    mol = gto.M(atom='O', basis=basis, charge=charge, spin=2 + charge,
                verbose=0)
    minority = 1 - charge
    labels = mol.ao_labels()
    pz = [i for i, s in enumerate(labels) if 'pz' in s]
    pxy = [i for i, s in enumerate(labels) if 'px' in s or 'py' in s]
    mf = dft.UKS(mol)
    mf.xc = XC
    mf.conv_tol = 1e-8

    def spherical_occ(mo_energy=None, mo_coeff=None):
        occ = np.zeros_like(np.asarray(mo_energy))
        occ[:, :2] = 1
        occ[0, 2:5] = 1
        occ[1, 2:5] = minority / 3
        return occ

    mf.get_occ = spherical_occ
    e_sph = mf.kernel()
    assert mf.converged
    eps_sph = mf.mo_energy[1][4]

    def determinant():
        # O: minority pz filled; O-: minority px and py filled.
        z_occ = 1.0 if charge == 0 else 0.0
        dm = np.array(mf.make_rdm1())
        dm[1][np.ix_(pz, pz)] *= z_occ * 3 / minority
        dm[1][np.ix_(pxy, pxy)] *= (1 - z_occ) * 3 / minority

        def axial_occ(mo_energy=None, mo_coeff=None):
            occ = spherical_occ(mo_energy)
            weight = (np.asarray(mo_coeff[1])[pz, 2:5]**2).sum(axis=0)
            occ[1, 2:5] = 1 - z_occ
            occ[1, 2 + np.argmax(weight)] = z_occ
            return occ

        mf.get_occ = axial_occ
        e_det = mf.kernel(dm0=dm)
        assert mf.converged
        return e_det, mf.mo_energy[1][mf.mo_occ[1] > 0].max()

    return e_sph, eps_sph, determinant


# Test 1: radial program against the three-dimensional code, same basis.
own_basis = {'O': [[0, [float(a), 1.0]] for a in s_exponents]
             + [[1, [float(a), 1.0]] for a in p_exponents(0)]}
e_3d, eps_3d, _ = molecular_code(own_basis, -1)
anion_compact = solve(compact, 1.0)
# 3D quadrature error of the molecular code sets these tolerances.
assert abs(e_3d - anion_compact[0]) < 2e-4
assert abs(eps_3d - anion_compact[1]) < 2e-4

# Test 2: charging path; integrated eigenvalue against energy difference.
path_basis = make_basis(1)
e_neutral, eps_neutral, _ = solve(path_basis, 0.0)
e_anion, eps_anion, _ = solve(path_basis, 1.0)
affinity = e_neutral - e_anion
nodes, weights = np.polynomial.legendre.leggauss(5)
f_nodes = 0.5 * (nodes + 1)
eps_nodes = np.array([solve(path_basis, f)[1] for f in f_nodes])
affinity_integral = -0.5 * weights @ eps_nodes
assert eps_anion > 0 and affinity > 0
assert abs(affinity - affinity_integral) * EV < 0.01

# Test 3: zero of the eigenvalue is the minimum of the energy.
f_star = brentq(lambda f: solve(path_basis, f)[1], 0.3, 1.0, xtol=1e-5)
e_star = solve(path_basis, f_star)[0]
for shift in (-0.05, 0.05):
    assert solve(path_basis, f_star + shift)[0] > e_star
affinity_star = e_neutral - e_star
gain = affinity_star - affinity
triangle = 0.5 * eps_anion * (1 - f_star)
assert abs(triangle / gain - 1) < 0.2   # eps(f) is only nearly straight

# Test 4: nine electrons, ever wider bases, direct minimization.
table = []
for n_diffuse in (0, 1, 2, 3, 4, 6, 9):
    basis = make_basis(n_diffuse)
    tilts = (0.0,) if n_diffuse < 2 else (0.0, 0.4)
    best = min((solve(basis, 1.0, t) for t in tilts), key=lambda s: s[0])
    reach = np.sqrt(5 / (4 * p_exponents(n_diffuse).min())) * NM
    table.append((reach, (e_neutral - best[0]) * EV, best[1] * EV, best[2]))
widest = basis
table = np.array(table)
assert np.all(np.diff(table[:, 1]) > -1e-4)
assert abs(table[-1, 1] - affinity_star * EV) < 0.05
assert abs(table[-1, 2]) < 0.1
assert abs(table[-1, 3] - (8 + f_star)) < 0.03

# Control: below f_star the atom itself holds the charge.
f_control = f_star - 0.1
control_change = (solve(path_basis, f_control)[0]
                  - solve(widest, f_control)[0]) * EV
assert abs(control_change) < 0.02

# Test 5: isolated spin-polarized Gaussian cloud with the escaped charge.
escaped = 1 - f_star


def cloud_energy(log_alpha):
    a = np.exp(log_alpha)
    n = escaped * (2 * a / np.pi)**1.5 * np.exp(-2 * a * r**2)
    q = volume_weight * n
    hartree = 0.5 * q @ coulomb @ q
    assert abs(hartree / (escaped**2 * np.sqrt(a / np.pi)) - 1) < 1e-5
    return 1.5 * a * escaped + field(np.array([n, 0 * n]))[0]


cloud = minimize_scalar(cloud_energy, bounds=(np.log(1e-5), np.log(0.3)),
                        method='bounded')
assert cloud.fun < 0
assert abs(cloud_energy(np.log(1e-5))) * EV < 0.05

# Ordinary determinants in a standard augmented basis.
e_o, eps_o, det_o = molecular_code('aug-cc-pvtz', 0)
e_om, eps_om, det_om = molecular_code('aug-cc-pvtz', -1)
e_o_det, eps_o_det = det_o()
e_om_det, eps_om_det = det_om()
assert eps_om > 0 and e_o > e_om
assert eps_om_det > 0 and e_o_det > e_om_det

print('Spherical LDA, smallest p exponent %.3f bohr^-2'
      % p_exponents(1).min())
print('eps(0), neutral O: %.3f eV' % (eps_neutral * EV))
for f, e in zip(f_nodes, eps_nodes):
    print('eps(f) at f = %.4f: %.3f eV' % (f, e * EV))
print('eps(1), confined O-: %.3f eV' % (eps_anion * EV))
print('A from total energies: %.3f eV' % (affinity * EV))
print('A from integrated eigenvalue: %.3f eV' % (affinity_integral * EV))
print('Midpoint estimate -eps(1/2): %.3f eV' % (-eps_nodes[2] * EV))
print('f_star where eps = 0: %.3f electrons' % f_star)
print('Escaped fraction 1 - f_star: %.3f electrons' % escaped)
print('A_star, dispersed escape limit: %.3f eV' % (affinity_star * EV))
print('A_star - A: %.3f eV' % (gain * EV))
print('Triangle estimate of A_star - A: %.3f eV' % (triangle * EV))
print('Nine electrons against reach of most diffuse p function:')
print('rms reach (nm) | A (eV) | eps (eV) | electrons within 1 nm')
for row in table:
    print('%9.3f | %.3f | %.3f | %.3f' % tuple(row))
print('Control charge f: %.3f electrons' % f_control)
print('Control: energy gained from wide basis: %.4f eV' % control_change)
print('Self-binding of isolated escaped cloud: %.3f eV' % (-cloud.fun * EV))
print('Radial minus 3D code, O- energy: %.4f eV'
      % ((anion_compact[0] - e_3d) * EV))
print('Radial minus 3D code, O- eigenvalue: %.4f eV'
      % ((anion_compact[1] - eps_3d) * EV))
print('aug-cc-pVTZ spherical: A = %.3f eV, eps(O-) = %.3f eV'
      % ((e_o - e_om) * EV, eps_om * EV))
print('aug-cc-pVTZ determinant: A = %.3f eV, eps(O-) = %.3f eV'
      % ((e_o_det - e_om_det) * EV, eps_om_det * EV))
print('Determinant minus spherical energy, O: %.3f eV'
      % ((e_o_det - e_o) * EV))
print('Determinant minus spherical energy, O-: %.3f eV'
      % ((e_om_det - e_om) * EV))
print('all good')
```

Printed output:

```
Spherical LDA, smallest p exponent 0.020 bohr^-2
eps(0), neutral O: -7.411 eV
eps(f) at f = 0.0469: -6.853 eV
eps(f) at f = 0.2308: -4.747 eV
eps(f) at f = 0.5000: -1.920 eV
eps(f) at f = 0.7692: 0.510 eV
eps(f) at f = 0.9531: 1.815 eV
eps(1), confined O-: 2.082 eV
A from total energies: 2.157 eV
A from integrated eigenvalue: 2.157 eV
Midpoint estimate -eps(1/2): 1.920 eV
f_star where eps = 0: 0.708 electrons
Escaped fraction 1 - f_star: 0.292 electrons
A_star, dispersed escape limit: 2.484 eV
A_star - A: 0.327 eV
Triangle estimate of A_star - A: 0.304 eV
Nine electrons against reach of most diffuse p function:
rms reach (nm) | A (eV) | eps (eV) | electrons within 1 nm
    0.242 | 2.103 | 2.441 | 9.000
    0.418 | 2.157 | 2.082 | 9.000
    0.725 | 2.194 | 1.482 | 8.986
    1.255 | 2.305 | 0.706 | 8.784
    2.174 | 2.389 | 0.345 | 8.730
    6.521 | 2.457 | 0.093 | 8.712
   33.886 | 2.479 | 0.015 | 8.708
Control charge f: 0.608 electrons
Control: energy gained from wide basis: 0.0000 eV
Self-binding of isolated escaped cloud: 0.073 eV
Radial minus 3D code, O- energy: 0.0000 eV
Radial minus 3D code, O- eigenvalue: 0.0005 eV
aug-cc-pVTZ spherical: A = 2.111 eV, eps(O-) = 2.446 eV
aug-cc-pVTZ determinant: A = 2.051 eV, eps(O-) = 2.449 eV
Determinant minus spherical energy, O: -0.105 eV
Determinant minus spherical energy, O-: -0.044 eV
all good
```
